# Quantum Rabi Model: Displaced Oscillators and the Generalized Rotating-Wave Approximation: a numerical check

```python
# Quantum Rabi model H = w a+a + (w0/2) sz + g sx (a + a+), Hartree atomic units.
# lam = g/w, x = 4 lam^2, D(b) = exp[b(a+ - a)], parity P = -sz (-1)^(a+a).
# G_n = exp(-x/2) L_n(x),  F_n = 2 lam exp(-x/2) L_n^1(x)/sqrt(n+1).
# Displaced oscillator (DO): E(s,n) = n w - g^2/w + s (w0/2) G_n, s=+1 (e), -1 (g);
#   signed splitting S_n = E(e,n) - E(g,n) = w0 G_n + O(w0^3/w^2).
# GRWA: part of U H U+, U = exp[lam sx (a+ - a)], that conserves a+a + s+s-:
#   E_0 = -g^2/w - w0 G_0/2,
#   E_{n,+-} = (n+1/2) w - g^2/w + w0 (G_n - G_{n+1})/4
#              +- sqrt([w/2 - w0 (G_n + G_{n+1})/4]^2 + (w0 F_n/2)^2).
# The formulas are tested against quadrature, matrix exponentials and diagonalization.
import numpy as np
import sympy as sp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, eval_hermite, gammaln, expi
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]
SZ = np.diag([1.0, -1.0])              # spin order (e, g)
SX = np.array([[0.0, 1.0], [1.0, 0.0]])
SPLUS = np.array([[0.0, 1.0], [0.0, 0.0]])


def lower(N):
    return np.diag(np.sqrt(np.arange(1.0, N)), 1)


def rabi(w, w0, g, N):
    a = lower(N)
    return (w * np.kron(np.eye(2), a.T @ a) + 0.5 * w0 * np.kron(SZ, np.eye(N))
            + g * np.kron(SX, a + a.T))


def parity(N):
    return np.kron([-1, 1], (-1) ** np.arange(N))


def exact(w, w0, g, N=70):
    H, P = rabi(w, w0, g, N), parity(N)
    assert np.abs(H[np.ix_(P == 1, P == -1)]).max() == 0.0
    return {p: np.linalg.eigvalsh(H[np.ix_(P == p, P == p)]) for p in (1, -1)}


def split_exact(w, w0, g, n):
    E = exact(w, w0, g)
    return E[-(-1) ** n][n] - E[(-1) ** n][n]


def disp(m, n, b):
    if m < n:
        return (-1) ** (n - m) * disp(n, m, b)
    return (np.exp(0.5 * (gammaln(n + 1) - gammaln(m + 1)) - b * b / 2)
            * b ** (m - n) * eval_genlaguerre(n, m - n, b * b))


def G(n, lam):
    return np.exp(-2 * lam**2) * eval_genlaguerre(n, 0, 4 * lam**2)


def F(n, lam):
    return 2 * lam * np.exp(-2 * lam**2) * eval_genlaguerre(n, 1, 4 * lam**2) / np.sqrt(n + 1)


def e_do(w, w0, g, s, n):
    return n * w - g * g / w + s * 0.5 * w0 * G(n, g / w)


def e_grwa(w, w0, g, n):
    l = g / w
    mean = (n + 0.5) * w - g * g / w + 0.25 * w0 * (G(n, l) - G(n + 1, l))
    root = np.hypot(0.5 * w - 0.25 * w0 * (G(n, l) + G(n + 1, l)), 0.5 * w0 * F(n, l))
    return mean - root, mean + root


def e_rwa(w, w0, g, n):
    root = np.sqrt(0.25 * (w - w0) ** 2 + g * g * (n + 1))
    return (n + 0.5) * w - root, (n + 0.5) * w + root


def second_order(w, w0, g, n):
    return w0**2 / (4 * w) * sum(disp(m, n, 2 * g / w) ** 2 / (n - m)
                                 for m in range(70) if m != n)


def second_order_ground(w, w0, g):
    x = 4 * (g / w) ** 2
    return -w0**2 / (4 * w) * np.exp(-x) * (expi(x) - np.log(x) - np.euler_gamma)


def five_levels(w, w0, g):
    E = exact(w, w0, g)
    ex = [E[1][0], E[-1][0], E[-1][1], E[1][1], E[1][2]]
    rw = [-0.5 * w0, *e_rwa(w, w0, g, 0), *e_rwa(w, w0, g, 1)]
    do = [e_do(w, w0, g, s, n) for s, n in ((-1, 0), (1, 0), (-1, 1), (1, 1), (-1, 2))]
    gr = [e_do(w, w0, g, -1, 0), *e_grwa(w, w0, g, 0), *e_grwa(w, w0, g, 1)]
    return [np.array(v) for v in (ex, rw, do, gr)]


# Normal-ordered sum equals the associated Laguerre polynomial (symbolic).
xs = sp.symbols("x")
fac = sp.factorial
for n in range(5):
    for d in range(4):
        ssum = sum((-xs) ** k * fac(n + d) / (fac(k) * fac(k + d) * fac(n - k)) for k in range(n + 1))
        assert sp.expand(ssum - sp.assoc_laguerre(n, d, xs)) == 0

# Displacement matrix elements: position quadrature and matrix exponential.
q = np.linspace(-16, 16, 4001)


def hermite_function(n, y):
    return eval_hermite(n, y) * np.exp(-y * y / 2 - 0.5 * (n * np.log(2) + gammaln(n + 1)) - 0.25 * np.log(np.pi))


N = 100
A = lower(N).T - lower(N)
for b in (0.5, 1.2, -0.8):
    Dm = expm(b * A)
    for m in range(7):
        for n in range(7):
            quad = np.sum(hermite_function(m, q) * hermite_function(n, q - np.sqrt(2) * b)) * (q[1] - q[0])
            assert abs(quad - disp(m, n, b)) < 1e-10
            assert abs(Dm[m, n] - disp(m, n, b)) < 1e-10

# Polaron frame: numerical U H U+ against the cosh/sinh form; GRWA and RWA blocks.
excitation = np.concatenate([np.arange(N) + 1, np.arange(N)])
for w, w0, g in ((0.7, 0.5, 0.42), (1.0, 1.0, 0.9), (0.1, 0.02, 0.06)):
    U = expm(g / w * np.kron(SX, A))
    Pm = np.diag(parity(N))
    assert np.abs(U @ Pm - Pm @ U).max() < 1e-11
    H = rabi(w, w0, g, N)
    Hp = U @ H @ U.T
    nb = 12
    Df = np.array([[disp(m, n, 2 * g / w) for n in range(nb)] for m in range(nb)])
    even = (np.subtract.outer(np.arange(nb), np.arange(nb)) % 2) == 0
    Hf = (np.kron(np.eye(2), np.diag(w * np.arange(nb) - g * g / w))
          + 0.5 * w0 * (np.kron(SZ, Df * even) - np.kron(SPLUS - SPLUS.T, Df * ~even)))
    low = np.concatenate([np.arange(nb), N + np.arange(nb)])
    assert np.abs(Hp[np.ix_(low, low)] - Hf).max() < 1e-9
    assert abs(Hp[N, N] - e_do(w, w0, g, -1, 0)) < 1e-10
    for n in range(8):
        k = np.where(excitation == n + 1)[0]
        assert len(k) == 2
        assert abs(Hp[n, N + n + 1] - 0.5 * w0 * F(n, g / w)) < 1e-10
        assert np.allclose(np.linalg.eigvalsh(Hp[np.ix_(k, k)]), e_grwa(w, w0, g, n), rtol=0, atol=1e-10)
        assert np.allclose(np.linalg.eigvalsh(H[np.ix_(k, k)]), e_rwa(w, w0, g, n), rtol=0, atol=1e-12)

# Basis convergence, and w0 -> -w0 exchanges the parity sectors.
Ea, Eb, Ec = exact(1, 1, 1.5), exact(1, 1, 1.5, 110), exact(1, -1, 1.5)
for p in (1, -1):
    assert np.abs(Ea[p][:6] - Eb[p][:6]).max() < 1e-11
    assert np.abs(Ea[p][:6] - Ec[-p][:6]).max() < 1e-11

# First order, cubic error of the splitting, common second-order shift.
w = 0.7
for lam in (0.2, 0.6, 1.1):
    g = lam * w
    for n in range(5):
        assert abs(split_exact(w, 1e-3 * w, g, n) / (1e-3 * w) - G(n, lam)) < 2e-6
        c3 = [(split_exact(w, r * w, g, n) / w - r * G(n, lam)) / r**3 for r in (0.02, 0.04)]
        assert abs(c3[0] - c3[1]) < 2e-3
        w0 = 0.01 * w
        E = exact(w, w0, g)
        shift = 0.5 * (E[1][n] + E[-1][n]) - (n * w - g * g / w)
        assert abs(shift - second_order(w, w0, g, n)) < 1e-4 * w0**2 / w
        lo, hi = e_grwa(w, w0, g, n)
        term = (0.5 * w0 * F(n, lam)) ** 2 / w
        assert abs(lo - e_do(w, w0, g, 1, n) + term) < 0.02 * term + 1e-14
        assert abs(hi - e_do(w, w0, g, -1, n + 1) - term) < 0.02 * term + 1e-14
    assert abs(second_order(w, 0.1, g, 0) - second_order_ground(w, 0.1, g)) < 1e-13
c3_half = split_exact(1, 0.02, 0.5, 1) / 0.02**3
assert abs(c3_half + np.exp(-0.5) / 4) < 1e-3


# Exact n = 1 crossing: root of the diagonalized splitting, and the explicit eigenvector.
def crossing(w, w0):
    return brentq(lambda gg: split_exact(w, w0, gg, 1), 0.3 * w, 0.6 * w, xtol=1e-14)


for w, w0 in ((1.0, 0.2), (0.7, 0.7)):
    gc = 0.5 * np.sqrt(w * w - w0 * w0 / 4)
    assert abs(crossing(w, w0) - gc) < 1e-9
    assert abs(exact(w, w0, gc)[1][1] - (w - gc * gc / w)) < 1e-10
    Dm = expm(-gc / w * A)
    psi = (np.kron([1, 1], w0 / (2 * w) * Dm[:, 0] + 4 * gc / w0 * Dm[:, 1]) + np.kron([1, -1], Dm[:, 0]))
    assert np.linalg.norm(rabi(w, w0, gc, N) @ psi - (w - gc * gc / w) * psi) < 1e-10

# Resonant weak coupling: exact and GRWA give 2 g sqrt(n+1), DO does not.
w, g = 0.7, 0.7e-3
E = exact(w, w, g, 30)
for n in range(3):
    jc, p = 2 * g * np.sqrt(n + 1), -(-1) ** n
    lo, hi = e_grwa(w, w, g, n)
    assert abs((E[p][n + 1] - E[p][n]) / jc - 1) < 1e-4 and abs((hi - lo) / jc - 1) < 1e-4
    assert abs(e_do(w, w, g, -1, n + 1) - e_do(w, w, g, 1, n)) < 0.02 * jc

# Weak-coupling ground-state errors of GRWA and RWA; variational bound.
for r in (0.3, 1.0, 2.0):
    w0, g = r * w, 0.005 * w
    e0 = exact(w, w0, g, 30)[1][0]
    err_g, err_r = e_do(w, w0, g, -1, 0) - e0, -0.5 * w0 - e0
    assert abs(err_g / (g * g * w0**2 / (w * w * (w + w0))) - 1) < 1e-3
    assert abs(err_r / (g * g / (w + w0)) - 1) < 1e-3
    assert abs(err_g / err_r - r * r) < 2e-3 * r * r
    for lam in np.linspace(0.05, 1.5, 12):
        E = exact(w, w0, lam * w)
        assert E[1][0] < E[-1][0] and e_do(w, w0, lam * w, -1, 0) > E[1][0]

# Deep strong coupling: algebraic error w0^2 w/(16 g^2) of the ground level.
deep = {}
for w0 in (0.2, 1.0):
    for lam in (3.0, 4.0):
        e0 = exact(1, w0, lam, 140)[1][0]
        assert abs(e0 - exact(1, w0, lam, 180)[1][0]) < 1e-10
        deep[w0, lam] = (e_do(1, w0, lam, -1, 0) - e0) / (w0**2 / (16 * lam**2))
        assert abs(deep[w0, lam] - 1) < 2 / (4 * lam**2)

# Worked example (a): small w0/w.
w, w0, g = 0.1, 0.02, 0.06
lam = g / w
x = 4 * lam**2
print(f"1 Ha = {EV:.6f} eV")
print(f"(a) w = {w} Ha, w0 = {w0} Ha, g = {g} Ha")
print(f"lam = {lam:.4f}, x = {x:.4f}, exp(-x/2) = {np.exp(-x/2):.6f}, g^2/w = {g*g/w:.6f} Ha")
print(f"(w0/w)^2 = {(w0/w)**2:.4f}, w0^3/w^2 = {w0**3/w**2:.6f} Ha")
print("n, L_n(x), G_n, S_DO (Ha), S_exact (Ha), relative error (%)")
for n in range(4):
    sd, se = w0 * G(n, lam), split_exact(w, w0, g, n)
    assert sd * se > 0 and abs(sd - se) < w0**3 / w**2
    print(f"{n} {eval_genlaguerre(n,0,x):.6f} {G(n,lam):.6f} {sd:.7f} {se:.7f} {100*(sd-se)/abs(se):.3f}")
for n in range(2):
    print(f"S_{n}: DO {w0*G(n,lam)*EV:.5f} eV, exact {split_exact(w,w0,g,n)*EV:.5f} eV")
E = exact(w, w0, g)
s2 = second_order_ground(w, w0, g)
print(f"Ei(x) = {expi(x):.6f}, Ei - ln x - gamma = {expi(x)-np.log(x)-np.euler_gamma:.6f}")
print(f"second-order shift n=0: {s2:.7f} Ha, n=1: {second_order(w,w0,g,1):.7f} Ha")
for s, p in ((-1, 1), (1, -1)):
    d = e_do(w, w0, g, s, 0)
    assert abs(d + s2 - E[p][0]) < 0.2 * abs(d - E[p][0])
    print(f"n=0 s={s:+d}: DO {d:.7f}, DO+2nd {d+s2:.7f}, exact {E[p][0]:.7f} Ha")
print(f"GRWA level from (e,0): {e_grwa(w,w0,g,0)[0]:.7f} Ha")
print(f"n=1 crossing g: DO {brentq(lambda t: G(1,t/w),0.03,0.06):.7f} Ha, exact {crossing(w,w0):.7f} Ha")
print(f"n=1 crossing, sqrt(w^2-w0^2/4)/2 = {0.5*np.sqrt(w*w-w0*w0/4):.7f} Ha")
print(f"lam=1/2, w0/w=0.02: S_1 w^2/w0^3 = {c3_half:.5f}, -exp(-1/2)/4 = {-np.exp(-0.5)/4:.5f}")

# Worked example (b): resonance.
w, w0, g = 0.1, 0.1, 0.04
lam = g / w
x = 4 * lam**2
print(f"(b) w = {w} Ha, w0 = {w0} Ha, g = {g} Ha")
print(f"lam = {lam:.4f}, x = {x:.4f}, exp(-x/2) = {np.exp(-x/2):.6f}, g^2/w = {g*g/w:.6f} Ha")
print(f"L_1 = {eval_genlaguerre(1,0,x):.6f}, L_2 = {eval_genlaguerre(2,0,x):.6f}, L_1^1 = {eval_genlaguerre(1,1,x):.6f}")
print(f"G_0 = {G(0,lam):.6f}, G_1 = {G(1,lam):.6f}, G_2 = {G(2,lam):.6f}")
print(f"F_0 = {F(0,lam):.6f}, F_1 = {F(1,lam):.6f}")
for n in range(2):
    lo, hi = e_grwa(w, w0, g, n)
    ee, eg = e_do(w, w0, g, 1, n), e_do(w, w0, g, -1, n + 1)
    print(f"block {n}: E(e,n) {ee:.6f}, E(g,n+1) {eg:.6f}, coupling {0.5*w0*F(n,lam):.6f} Ha")
    print(f"block {n}: mean {0.5*(lo+hi):.6f}, half detuning {0.5*(eg-ee):.6f}, root {0.5*(hi-lo):.6f} Ha")
ex, rw, do, gr = five_levels(w, w0, g)
names = ("ground", "0,-", "0,+", "1,-", "1,+")
print("level: exact, RWA, DO, GRWA (Ha)")
for i, name in enumerate(names):
    print(f"{name}: {ex[i]:.6f} {rw[i]:.6f} {do[i]:.6f} {gr[i]:.6f}")
print("error against exact: RWA, DO, GRWA (Ha)")
for i, name in enumerate(names):
    print(f"{name}: {rw[i]-ex[i]:+.6f} {do[i]-ex[i]:+.6f} {gr[i]-ex[i]:+.6f}")
assert abs(gr[1] - ex[1]) < abs(do[1] - ex[1])
print(f"small-g estimate of GRWA ground error: {g*g*w0**2/(w*w*(w+w0)):.6f} Ha")
for name, v in (("exact", ex), ("RWA", rw), ("DO", do), ("GRWA", gr)):
    print(f"E(0,+)-E(0,-) {name}: {v[2]-v[1]:.6f} Ha = {(v[2]-v[1])*EV:.4f} eV")
worst = np.zeros(3)
for l in np.linspace(0, 1, 41):
    ex, rw, do, gr = five_levels(w, w0, l * w)
    worst = np.maximum(worst, [np.abs(v - ex)[:3].max() for v in (rw, do, gr)])
assert worst[2] < worst[1] and worst[2] < worst[0]
# Exact levels are taken by parity and order, approximate ones by block label. For
# lam > sqrt(3) - 1 the RWA level 2,- lies below 0,+, so there the RWA error of 0,+
# is not that of the second-lowest RWA level of its parity.
print("scan w0=w=0.1 Ha, lam 0..1, levels ground, 0,-, 0,+ followed by block label, not by energy order: largest error")
print(f"RWA {worst[0]:.5f} Ha, DO {worst[1]:.5f} Ha, GRWA {worst[2]:.5f} Ha")
print(f"ground error/(w0^2 w/16g^2), w0=w: lam=3 {deep[1.0,3.0]:.4f}, lam=4 {deep[1.0,4.0]:.4f}")
print("all assertions hold")
```

Printed output:

```
1 Ha = 27.211386 eV
(a) w = 0.1 Ha, w0 = 0.02 Ha, g = 0.06 Ha
lam = 0.6000, x = 1.4400, exp(-x/2) = 0.486752, g^2/w = 0.036000 Ha
(w0/w)^2 = 0.0400, w0^3/w^2 = 0.000800 Ha
n, L_n(x), G_n, S_DO (Ha), S_exact (Ha), relative error (%)
0 1.000000 0.486752 0.0097350 0.0096742 0.629
1 -0.440000 -0.214171 -0.0042834 -0.0043556 1.656
2 -0.843200 -0.410430 -0.0082086 -0.0082077 -0.011
3 -0.707264 -0.344262 -0.0068852 -0.0068460 -0.574
S_0: DO 0.26490 eV, exact 0.26325 eV
S_1: DO -0.11656 eV, exact -0.11852 eV
Ei(x) = 3.123751, Ei - ln x - gamma = 2.181892
second-order shift n=0: -0.0005170 Ha, n=1: 0.0000856 Ha
n=0 s=-1: DO -0.0408675, DO+2nd -0.0413845, exact -0.0413538 Ha
n=0 s=+1: DO -0.0311325, DO+2nd -0.0316494, exact -0.0316796 Ha
GRWA level from (e,0): -0.0314820 Ha
n=1 crossing g: DO 0.0500000 Ha, exact 0.0497494 Ha
n=1 crossing, sqrt(w^2-w0^2/4)/2 = 0.0497494 Ha
lam=1/2, w0/w=0.02: S_1 w^2/w0^3 = -0.15162, -exp(-1/2)/4 = -0.15163
(b) w = 0.1 Ha, w0 = 0.1 Ha, g = 0.04 Ha
lam = 0.4000, x = 0.6400, exp(-x/2) = 0.726149, g^2/w = 0.016000 Ha
L_1 = 0.360000, L_2 = -0.075200, L_1^1 = 1.360000
G_0 = 0.726149, G_1 = 0.261414, G_2 = -0.054606
F_0 = 0.580919, F_1 = 0.558650
block 0: E(e,n) 0.020307, E(g,n+1) 0.070929, coupling 0.029046 Ha
block 0: mean 0.045618, half detuning 0.025311, root 0.038527 Ha
block 1: E(e,n) 0.097071, E(g,n+1) 0.186730, coupling 0.027932 Ha
block 1: mean 0.141901, half detuning 0.044830, root 0.052820 Ha
level: exact, RWA, DO, GRWA (Ha)
ground: -0.058333 -0.050000 -0.052307 -0.052307
0,-: 0.002337 0.010000 0.020307 0.007092
0,+: 0.080067 0.090000 0.070929 0.084145
1,-: 0.086933 0.093431 0.097071 0.089081
1,+: 0.193183 0.206569 0.186730 0.194720
error against exact: RWA, DO, GRWA (Ha)
ground: +0.008333 +0.006025 +0.006025
0,-: +0.007663 +0.017971 +0.004755
0,+: +0.009933 -0.009138 +0.004078
1,-: +0.006498 +0.010138 +0.002148
1,+: +0.013386 -0.006452 +0.001538
small-g estimate of GRWA ground error: 0.008000 Ha
E(0,+)-E(0,-) exact: 0.077731 Ha = 2.1152 eV
E(0,+)-E(0,-) RWA: 0.080000 Ha = 2.1769 eV
E(0,+)-E(0,-) DO: 0.050622 Ha = 1.3775 eV
E(0,+)-E(0,-) GRWA: 0.077054 Ha = 2.0967 eV
scan w0=w=0.1 Ha, lam 0..1, levels ground, 0,-, 0,+ followed by block label, not by energy order: largest error
RWA 0.13666 Ha, DO 0.01797 Ha, GRWA 0.01012 Ha
ground error/(w0^2 w/16g^2), w0=w: lam=3 1.0295, lam=4 1.0161
all assertions hold
```
